**Paralinear mass-change fits and the limits of short records**

The program treats oxide growth \(dx/dt=k/x-s\) and the mass change \(w=\rho[ax-(1-a)st]\), where \(x\) is thickness, \(k\) the parabolic constant, \(s\) the evaporation rate, \(\rho\) the oxide mass per area and thickness, and \(a\) its oxygen mass fraction. It asserts agreement of the solution with quadrature for both signs of \(s\), and of the Jacobian with finite differences. It also asserts the short- and long-record error laws, the doubling of the short-record error by an unknown offset, and the \((T/L)^{3/2}\) law for an unknown drift, with \(T=k/s^2\) and record length \(L\). Noise-free fits recover the input constants, and the scatter of 600 noisy fits per tested record agrees with the Jacobian prediction within 12%. For the chromia example, \(T=500\) h. If the zero of the mass change is known exactly, the relative standard error of \(s\) falls from 59% at 5 h to 0.60% at 500 h. With an unknown drift it is still 34% at 500 h. The data are synthetic, and the material and transport inputs are illustrative.

## Verification by program

```python
"""
Paralinear oxidation: dx/dt = k/x - s, x(0)=0.
Mass change per area: w = rho*(a*x - (1-a)*s*t).
x: oxide thickness (um); t: time (h); k: parabolic constant (um^2/h);
s: evaporation rate (um/h); rho: oxide mg/cm^2 per um; a: oxygen mass fraction.
Under test: for records L << T=k/s^2, the relative error of s varies as T/L;
an unknown linear balance drift changes this to (T/L)^(3/2).
Noise is independent, Gaussian, of equal variance. Data are synthetic.
"""
import numpy as np
from scipy.constants import R, atm
from scipy.integrate import quad
from scipy.optimize import brentq

# Illustrative inputs for chromia on pure chromium in fast-flowing humid air.
k_true, s_true = 0.2, 0.02
oxide_density, metal_density = 5.22, 7.19       # g/cm^3
mass_cr, mass_o = 51.996, 15.999                # g/mol
oxide_molar_mass = 2*mass_cr + 3*mass_o
a = 3*mass_o/oxide_molar_mass
rho = 0.1*oxide_density
sigma, readings = 0.02, 40
T = k_true/s_true**2


def thickness_and_derivatives(t, k, s):
    """Return x, dx/dk and dx/ds, continued smoothly through s=0."""
    t = np.asarray(t, dtype=float)
    p = s*np.sqrt(2*t/k)
    small = np.abs(p) < 1e-4
    safe_p = np.where(small, 0.1, p)
    tau = safe_p**2/2
    v = -safe_p
    for _ in range(100):
        change = (np.expm1(v) - v - tau)/np.expm1(v)
        v = v - change
        if np.all(np.abs(change) < 1e-14*(1 + np.abs(v))):
            break
    else:
        raise RuntimeError("thickness iteration did not converge")
    X = -np.expm1(v)
    slope = np.exp(v)/X
    safe_s = s if s != 0 else 1.0
    x = k/safe_s*X
    dk = (X - tau*slope)/safe_s
    ds = k/safe_s**2*(2*tau*slope - X)
    root = np.sqrt(2*k*t)
    cubic = (2*t)**1.5/(36*np.sqrt(k))
    x = np.where(small, root - 2*s*t/3 + s*s*cubic, x)
    dk = np.where(small, root/(2*k) - s*s*cubic/(2*k), dk)
    ds = np.where(small, -2*t/3 + 2*s*cubic, ds)
    return x, dk, ds


def mass_and_jacobian(t, k, s):
    x, dk, ds = thickness_and_derivatives(t, k, s)
    w = rho*(a*x - (1-a)*s*t)
    return w, rho*a*dk, rho*(a*ds - (1-a)*t)


def sample_times(length, count=readings):
    return (np.arange(count) + 0.5)*length/count


def residual_norm(target, others):
    basis = np.column_stack([c/np.linalg.norm(c) for c in others])
    coefficients = np.linalg.lstsq(basis, target, rcond=None)[0]
    return np.linalg.norm(target - basis @ coefficients)


def relative_errors(length, extra=None, count=readings):
    t = sample_times(length, count)
    _, jk, js = mass_and_jacobian(t, k_true, s_true)
    jk, js = k_true*jk, s_true*js
    nuisance = []
    if extra == "offset":
        nuisance = [np.ones_like(t)]
    if extra == "drift":
        nuisance = [t]
    return (sigma/residual_norm(jk, [js] + nuisance),
            sigma/residual_norm(js, [jk] + nuisance))


def fit_paralinear(t, data):
    """Least-squares k and s; k stays positive and s may have either sign."""
    start = np.linalg.lstsq(np.column_stack([np.sqrt(t), t]),
                            data, rcond=None)[0]
    if start[0] <= 0:
        raise RuntimeError("no positive parabolic starting value")
    logk = np.log((start[0]/(rho*a))**2/2)
    s = -start[1]/(rho*(1-a/3))
    for _ in range(100):
        k = np.exp(logk)
        w, jk, js = mass_and_jacobian(t, k, s)
        residual = data - w
        rate_scale = np.sqrt(k/t[-1])
        jac = np.column_stack([k*jk, rate_scale*js])
        step = np.linalg.lstsq(jac, residual, rcond=None)[0]
        if np.max(np.abs(step)) < 1e-7:
            return np.exp(logk + step[0]), s + rate_scale*step[1]
        cost = residual @ residual
        factor = 1.0
        for _ in range(40):
            new_logk = logk + factor*step[0]
            new_s = s + factor*rate_scale*step[1]
            trial = mass_and_jacobian(t, np.exp(new_logk), new_s)[0]
            if np.sum((data-trial)**2) <= cost*(1+1e-12) + 1e-28:
                break
            factor /= 2
        else:
            raise RuntimeError("step halving failed")
        logk, s = new_logk, new_s
    raise RuntimeError("fit did not converge")


# The solution is checked by integrating time and mass over thickness.
for s_test in (s_true, -s_true):
    for x_test in (0.3, 2.0, 7.0):
        time = quad(lambda x: x/(k_true-s_test*x), 0, x_test)[0]
        mass = quad(lambda x: rho*(a*k_true-s_test*x)
                    / (k_true-s_test*x), 0, x_test)[0]
        x_calc = thickness_and_derivatives(time, k_true, s_test)[0]
        w_calc = mass_and_jacobian(time, k_true, s_test)[0]
        assert abs(x_calc-x_test) < 1e-9
        assert abs(w_calc-mass) < 1e-9

# The short-time expansion is checked against the time quadrature.
for X_test in (0.03, 0.1, 0.2):
    tau_test = quad(lambda X: X/(1-X), 0, X_test)[0]
    p_test = np.sqrt(2*tau_test)
    series = p_test - p_test**2/3 + p_test**3/36
    assert abs(X_test-series) < 0.005*p_test**4

# Finite differences check both Jacobian columns, including negative s.
test_times = np.array([0.2, 5.0, 100.0, 600.0])
for s_test in (s_true, -0.3*s_true):
    _, jk, js = mass_and_jacobian(test_times, k_true, s_test)
    hk, hs = 1e-5*k_true, 1e-5*s_true
    fdk = (mass_and_jacobian(test_times, k_true+hk, s_test)[0]
           - mass_and_jacobian(test_times, k_true-hk, s_test)[0])/(2*hk)
    fds = (mass_and_jacobian(test_times, k_true, s_test+hs)[0]
           - mass_and_jacobian(test_times, k_true, s_test-hs)[0])/(2*hs)
    assert np.allclose(jk, fdk, rtol=2e-6, atol=1e-8)
    assert np.allclose(js, fds, rtol=2e-6, atol=1e-7)


def short_errors(length, count=readings):
    ek = 10*sigma/(np.sqrt(count)*rho*a*np.sqrt(k_true*length))
    es = 5*np.sqrt(3)*sigma/(np.sqrt(count)*rho*(1-a/3)*s_true*length)
    return ek, es


def short_drift_error(length, count=readings):
    scale = np.sqrt(count)*rho*k_true/s_true
    return 189*np.sqrt(2)*sigma/(a*scale)*(T/length)**1.5


# Dense sampling approaches the integral limits; the remaining finite-record
# correction is of order sqrt(L/T), here about one percent.
short_length, dense = 1e-4*T, 2000
full_short = relative_errors(short_length, count=dense)
assert np.allclose(full_short, short_errors(short_length, dense), rtol=0.03)
offset_ratio = relative_errors(short_length, "offset", dense)[1]/full_short[1]
assert abs(offset_ratio-2) < 0.04
full_drift = relative_errors(short_length, "drift", dense)[1]
assert abs(full_drift/short_drift_error(short_length, dense)-1) < 0.05
long_length = 1000*T
long_formula = 2*np.sqrt(3)*sigma/(np.sqrt(dense)*rho*(1-a)
                                   * s_true*long_length)
assert abs(relative_errors(long_length, count=dense)[1]/long_formula-1) < 0.03


def squared_cosine(length, count=readings):
    _, jk, js = mass_and_jacobian(sample_times(length, count), k_true, s_true)
    return (jk @ js)**2/((jk @ jk)*(js @ js))


assert abs(squared_cosine(short_length, dense)-24/25) < 0.002

# A direct search checks the predicted mass maximum.
peak_time = T*(-a-np.log1p(-a))
search_times = np.linspace(1, 100, 20001)
search_mass = mass_and_jacobian(search_times, k_true, s_true)[0]
assert abs(search_times[np.argmax(search_mass)]-peak_time) < 0.02
peak_mass = float(mass_and_jacobian(peak_time, k_true, s_true)[0])
zero_time = brentq(lambda t: float(mass_and_jacobian(t, k_true, s_true)[0]),
                   peak_time, T)

# Noise-free recovery and repeated noisy fits test the whole algorithm.
rng = np.random.default_rng(271828)
trials = 600
monte_carlo = {}
example_fits = {}
for length in (5.0, 20.0, 500.0, 2500.0):
    t = sample_times(length)
    clean = mass_and_jacobian(t, k_true, s_true)[0]
    assert np.allclose(fit_paralinear(t, clean), (k_true, s_true), rtol=1e-5)
    if length in (20.0, 500.0):
        example_fits[length] = fit_paralinear(
            t, clean + rng.normal(0, sigma, readings))
    if length in (5.0, 500.0):
        fits = np.array([fit_paralinear(
            t, clean + rng.normal(0, sigma, readings)) for _ in range(trials)])
        scatter = np.std(fits[:, 1], ddof=1)/s_true
        negative = np.mean(fits[:, 1] < 0)
        monte_carlo[length] = (scatter, negative)
        # Sampling error of the scatter is about three percent.
        assert abs(scatter/relative_errors(length)[1]-1) < 0.12
        if length == 500.0:
            k_scatter = np.std(fits[:, 0], ddof=1)/k_true
            assert abs(k_scatter/relative_errors(length)[0]-1) < 0.12

ten_percent_length = brentq(lambda L: relative_errors(L)[1]-0.1, 1, T)
drift_lengths = np.geomspace(0.1*T, 100*T, 200)
drift_errors = np.array([relative_errors(L, "drift")[1]
                         for L in drift_lengths])
best = np.argmin(drift_errors)
assert 0 < best < len(drift_lengths)-1

# Sizes of neglected effects, using stated rough inputs.
bias_length = 20.0
bias_times = sample_times(bias_length)
clean = mass_and_jacobian(bias_times, k_true, s_true)[0]
drift = 0.001
drift_bias = fit_paralinear(bias_times, clean+drift*bias_times)[1]-s_true
drift_formula = -drift/(rho*(1-a/3))
assert abs(drift_bias/drift_formula-1) < 0.03
initial_oxide = 0.1
X0 = initial_oxide*s_true/k_true
time_shift = T*(-X0-np.log1p(-X0))
preoxidized = (mass_and_jacobian(bias_times+time_shift, k_true, s_true)[0]
               - mass_and_jacobian(time_shift, k_true, s_true)[0])
initial_bias = fit_paralinear(bias_times, preoxidized)[1]/s_true-1

temperature, activation_energy, temperature_error = 1273.0, 250e3, 3.0
k_temperature_change = np.expm1(activation_energy/R
                                * (1/temperature-1/(temperature+temperature_error)))
final_x = float(thickness_and_derivatives(2500.0, k_true, s_true)[0])
recession = ((final_x+s_true*2500)*oxide_density*(1-a)/metal_density)
coupon_side = 15.0
area_loss = 1-(1-2*recession*1e-3/coupon_side)**2
spalled_fraction = 0.01
spall_mass = spalled_fraction*rho*final_x
film, oxygen_diffusion, vapour_diffusion = 2e-3, 2e-4, 1e-4
oxygen_pressure = 0.2*atm
oxygen_flux = oxygen_diffusion*oxygen_pressure/(R*temperature*film)
oxygen_demand_at_1um = rho*a*k_true*10/(2*mass_o*3600)
gas_limited_nm = 1000*oxygen_demand_at_1um/oxygen_flux
chromium_flux = rho*s_true*10/(oxide_molar_mass/2*3600)
vapour_pressure = chromium_flux*R*temperature*film/vapour_diffusion

print(f"parabolic constant k: {k_true:.3f} um^2/h")
print(f"evaporation rate s: {s_true:.3f} um/h")
print(f"oxide density: {oxide_density:.2f} g/cm^3")
print(f"metal density: {metal_density:.2f} g/cm^3")
print(f"oxygen mass fraction a: {a:.4f}")
print(f"oxide mass rho: {rho:.3f} mg/cm^2 per um")
print(f"time scale T=k/s^2: {T:.1f} h")
print(f"limiting thickness k/s: {k_true/s_true:.1f} um")
print(f"noise sigma: {sigma:.3f} mg/cm^2; readings: {readings}")
print(f"mass maximum: {peak_mass:.4f} mg/cm^2 at {peak_time:.2f} h")
print(f"return to zero mass change: {zero_time:.2f} h")
print("relative standard errors in percent (k; s; s+offset; s+drift)")
for length in (5.0, 20.0, 100.0, 500.0, 2500.0):
    ek, es = relative_errors(length)
    eo = relative_errors(length, "offset")[1]
    ed = relative_errors(length, "drift")[1]
    print(f"L={length:.0f} h: {100*ek:.2f}; {100*es:.2f}; "
          f"{100*eo:.2f}; {100*ed:.2f} %")
ek, es = short_errors(5.0)
print(f"short formula, 5 h: k {100*ek:.2f} %, s {100*es:.2f} %")
print(f"short drift formula, 5 h: s {100*short_drift_error(5.0):.0f} %")
print(f"squared column cosine, 5 h: {squared_cosine(5.0):.4f}")
print(f"squared column cosine, 2500 h: {squared_cosine(2500.0):.4f}")
print(f"offset/no-offset error ratio at L/T=1e-4: {offset_ratio:.3f}")
print(f"record for 10 % error in s, no drift: {ten_percent_length:.2f} h")
print(f"best s error with drift: {100*drift_errors[best]:.1f} % "
      f"at {drift_lengths[best]:.0f} h")
for length, (fit_k, fit_s) in example_fits.items():
    print(f"one fit, {length:.0f} h: k={fit_k:.4f} um^2/h, s={fit_s:.5f} um/h")
print(f"noisy fits per tested record: {trials}")
for length, (scatter, negative) in monte_carlo.items():
    print(f"fit scatter, {length:.0f} h: s {100*scatter:.2f} %, "
          f"negative s {100*negative:.1f} %")
print(f"assumed balance drift: {drift:.4f} mg/cm^2/h")
print(f"drift bias in s, 20 h: {100*drift_bias/s_true:.2f} %")
print(f"initial oxide: {initial_oxide:.2f} um; "
      f"bias in s, 20 h: {100*initial_bias:.2f} %")
print(f"temperature: {temperature:.0f} K; error: {temperature_error:.1f} K")
print(f"assumed activation energy of k: {activation_energy/1000:.0f} kJ/mol")
print(f"resulting change of k: {100*k_temperature_change:.2f} %")
print(f"metal recession after 2500 h: {recession:.2f} um")
print(f"face-area loss, {coupon_side:.0f} mm square: {100*area_loss:.2f} %")
print(f"mass of {100*spalled_fraction:.0f} % spalled area, 2500 h: "
      f"{spall_mass:.4f} mg/cm^2")
print(f"assumed gas film: {film*1000:.1f} mm")
print(f"oxygen partial pressure: {oxygen_pressure/1000:.2f} kPa")
print(f"oxygen diffusivity: {oxygen_diffusion*1e4:.1f} cm^2/s")
print(f"vapour diffusivity: {vapour_diffusion*1e4:.1f} cm^2/s")
print(f"oxygen-supply crossover thickness: {gas_limited_nm:.4f} nm")
print(f"required chromium-vapour pressure: {vapour_pressure:.4f} Pa")
print("all tests passed")
```

Printed output:

```
parabolic constant k: 0.200 um^2/h
evaporation rate s: 0.020 um/h
oxide density: 5.22 g/cm^3
metal density: 7.19 g/cm^3
oxygen mass fraction a: 0.3158
oxide mass rho: 0.522 mg/cm^2 per um
time scale T=k/s^2: 500.0 h
limiting thickness k/s: 10.0 um
noise sigma: 0.020 mg/cm^2; readings: 40
mass maximum: 0.2931 mg/cm^2 at 31.85 h
return to zero mass change: 128.51 h
relative standard errors in percent (k; s; s+offset; s+drift)
L=5 h: 19.23; 59.06; 120.63; 48379.82 %
L=20 h: 9.64; 14.86; 30.37; 5733.53 %
L=100 h: 4.33; 3.01; 6.11; 455.02 %
L=500 h: 1.93; 0.60; 1.15; 34.30 %
L=2500 h: 0.79; 0.09; 0.13; 4.50 %
short formula, 5 h: k 19.18 %, s 58.64 %
short drift formula, 5 h: s 51275 %
squared column cosine, 5 h: 0.9602
squared column cosine, 2500 h: 0.9137
offset/no-offset error ratio at L/T=1e-4: 2.000
record for 10 % error in s, no drift: 29.81 h
best s error with drift: 3.5 % at 5422 h
one fit, 20 h: k=0.2021 um^2/h, s=0.01960 um/h
one fit, 500 h: k=0.1994 um^2/h, s=0.02001 um/h
noisy fits per tested record: 600
fit scatter, 5 h: s 59.88 %, negative s 5.7 %
fit scatter, 500 h: s 0.60 %, negative s 0.0 %
assumed balance drift: 0.0010 mg/cm^2/h
drift bias in s, 20 h: -10.88 %
initial oxide: 0.10 um; bias in s, 20 h: -20.92 %
temperature: 1273 K; error: 3.0 K
assumed activation energy of k: 250 kJ/mol
resulting change of k: 5.71 %
metal recession after 2500 h: 29.79 um
face-area loss, 15 mm square: 0.79 %
mass of 1 % spalled area, 2500 h: 0.0521 mg/cm^2
assumed gas film: 2.0 mm
oxygen partial pressure: 20.27 kPa
oxygen diffusivity: 2.0 cm^2/s
vapour diffusivity: 1.0 cm^2/s
oxygen-supply crossover thickness: 0.0149 nm
required chromium-vapour pressure: 0.0808 Pa
all tests passed
```
